# Dipolar and hyperfine fields at electron traps: estimate and first corrections: test program

```python
# RESULT UNDER TEST: spin-1/2 traps of density n produce a pair dipolar field
# B_d = mu0*mu*n/(4*pi) at spacing n**(-1/3), about 10 microtesla at 1e19 cm^-3.
# A random sea has a Lorentzian B_z of half-width 8*pi^2/(9*sqrt(3))*B_d.
# Both are compared with contact hyperfine fields (2/3)*mu0*mu_nuc*|psi(0)|^2.
# mu: electron moment; psi(0): electron amplitude at a nucleus; kappa: decay rate.
# Material inputs are rough, rounded values for a silicon-nitride-like trap layer.
import itertools
import math
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

mu0 = const.mu_0
mu = abs(const.physical_constants["electron mag. mom."][0])
mu_nuclear = const.physical_constants["nuclear magneton"][0]
density_cm3 = 1e19
density = density_cm3 * 1e6
thickness_nm = 6.0
temperature = 300.0
applied_field = 0.35
depth_eV = 1.5
mass_ratio = 0.5
repulsion_eV = 1.0
si_moment = 0.56
n_moment = 0.40
si_contact_nm3 = 7000.0
n_contact_nm3 = 200.0

spacing = density ** (-1 / 3)
spacing_nm = spacing * 1e9
pair_field = mu0 * mu * density / (4 * math.pi)
width_factor = 8 * math.pi**2 / (9 * math.sqrt(3))
sea_width = width_factor * pair_field

# Dipole field against direct Biot-Savart summation over a small current loop.
phi = (np.arange(720) + 0.5) * 2 * math.pi / 720
loop_radius = 0.01 * spacing
current = mu / (math.pi * loop_radius**2)
source = loop_radius * np.column_stack((np.cos(phi), np.sin(phi), 0 * phi))
segment = loop_radius * (2 * math.pi / 720) * np.column_stack(
    (-np.sin(phi), np.cos(phi), 0 * phi))
for angle in np.radians([0.0, 35.0, 90.0]):
    point = spacing * np.array([math.sin(angle), 0.0, math.cos(angle)])
    separation = point - source
    distance = np.linalg.norm(separation, axis=1)
    loop_field = mu0 * current / (4 * math.pi) * np.sum(
        np.cross(segment, separation)[:, 2] / distance**3)
    dipole_field = pair_field * (3 * math.cos(angle)**2 - 1)
    assert abs(loop_field / dipole_field - 1) < 2e-3

# Integrated field in a unit ball, from the vector potential on its surface.
# The loop has unit moment and unit mu0; it lies wholly inside the ball.
inner_radius = 0.3
nodes, weights = np.polynomial.legendre.leggauss(80)
theta = (nodes + 1) * math.pi / 2
loop_distance = np.sqrt(1 + inner_radius**2
                        - 2 * inner_radius * np.sin(theta)[:, None] * np.cos(phi))
vector_potential = (1 / (math.pi * inner_radius**2)) / (4 * math.pi) * np.sum(
    inner_radius * np.cos(phi) / loop_distance, axis=1) * (2 * math.pi / 720)
ball_integral = 2 * math.pi * np.sum(
    weights * math.pi / 2 * vector_potential * np.sin(theta)**2)
assert abs(ball_integral - 2 / 3) < 1e-8

# Hyperfine fields; the nitrogen rms enumerates three spin-1 projections.
si_field = 2 / 3 * mu0 * si_moment * mu_nuclear * si_contact_nm3 * 1e27
n_field = 2 / 3 * mu0 * n_moment * mu_nuclear * n_contact_nm3 * 1e27
projections = np.array(list(itertools.product([-1, 0, 1], repeat=3)))
n_rms = n_field * math.sqrt(np.mean(projections.sum(axis=1)**2))
tail_fraction = 1 - 2 / math.pi * math.atan(n_rms / sea_width)
equal_density_cm3 = density_cm3 * n_rms / sea_width

# Random positions: cumulative exponential volumes generate a Poisson process.
rng = np.random.default_rng(7319)
sample_count, neighbour_count = 20000, 400
volumes = np.cumsum(rng.exponential(size=(sample_count, neighbour_count)), axis=1)
cosine = rng.uniform(-1, 1, size=volumes.shape)
signs = rng.choice(np.array([-1.0, 1.0]), size=volumes.shape)
contributions = signs * (3 * cosine**2 - 1) * (4 * math.pi / 3) / volumes
sampled_field = np.abs(contributions.sum(axis=1)) * pair_field
sampled_median = np.median(sampled_field)
sampled_tail = np.mean(sampled_field > n_rms)
assert abs(sampled_median / sea_width - 1) < 0.05
assert abs(sampled_tail - tail_fraction) < 0.01

radii_nm = spacing_nm * (3 * volumes / (4 * math.pi))**(1 / 3)
inside_film = np.abs(radii_nm * cosine) < thickness_nm / 2
film_median = np.median(np.abs(np.sum(contributions * inside_film, axis=1))) * pair_field
nearest_nm = radii_nm[:, 0]
mean_nearest_nm = spacing_nm * math.gamma(4 / 3) * (4 * math.pi / 3)**(-1 / 3)
assert abs(nearest_nm.mean() / mean_nearest_nm - 1) < 0.015

# Two short-range separable wells, in units hbar^2/(2m)=1 and kappa=1.
# The small finite range causes a correction of a few per cent.
well_range, well_distance, step = 0.01, 6.0, 0.05
wave = np.arange(0, 650, step)
cutoff = np.exp(-(wave * well_range)**2)


def same_site(q):
    return step * np.sum(wave**2 * cutoff / (wave**2 + q**2)) / (2 * math.pi**2)


def other_site(q):
    integrand = wave * np.sin(wave * well_distance) * cutoff / (wave**2 + q**2)
    return step * np.sum(integrand) / (2 * math.pi**2 * well_distance)


isolated = same_site(1.0)
roots = [brentq(lambda q: same_site(q) - isolated + parity * other_site(q), 0.9, 1.1)
         for parity in (1, -1)]
numeric_hopping = (roots[0]**2 - roots[1]**2) / 2
formula_hopping = 2 * math.exp(-well_distance) / well_distance
assert abs(numeric_hopping / formula_hopping - 1) < 0.04

# Singlet-triplet gap from the two-electron, two-site Hamiltonian.
test_hopping = 0.01
hubbard = np.diag([1.0, 1.0, 0.0, 0.0])
hubbard[2, :2] = hubbard[:2, 2] = -test_hopping
hubbard[3, :2] = hubbard[:2, 3] = test_hopping
levels = np.linalg.eigvalsh(hubbard)
assert abs((levels[1] - levels[0]) / (4 * test_hopping**2) - 1) < 1e-3

kappa_nm = math.sqrt(2 * mass_ratio * const.m_e * depth_eV * const.e) / const.hbar / 1e9


def exchange_field(distance_nm):
    scaled = kappa_nm * distance_nm
    hopping_eV = 2 * depth_eV * math.exp(-scaled) / scaled
    exchange_eV = 4 * hopping_eV**2 / repulsion_eV
    return exchange_eV * const.e / (2 * mu)


def dipole_scale(distance_nm):
    return mu0 * mu / (4 * math.pi * (distance_nm * 1e-9)**3)


crossover_nm = brentq(lambda r: math.log(exchange_field(r) / dipole_scale(r)), 1, 4)
close_fraction = 1 - math.exp(-4 * math.pi / 3 * (crossover_nm / spacing_nm)**3)
assert abs(np.mean(nearest_nm < crossover_nm) - close_fraction) < 0.015

# Thermal polarization from explicit Boltzmann populations.
energy_ratio = mu * applied_field / (const.k * temperature)
polarization = math.tanh(energy_ratio)
populations = np.exp(np.array([energy_ratio, -energy_ratio]))
assert abs((populations[0] - populations[1]) / populations.sum() - polarization) < 1e-12
mean_field = mu0 * density * mu * polarization

# The claimed order and separation of field scales.
assert 5e-6 < pair_field < 20e-6
assert n_rms > 20 * pair_field and n_rms > 5 * sea_width
assert si_field > 100 * sea_width

print(f"Input trap density: {density_cm3:.1e} cm^-3")
print(f"Input film thickness: {thickness_nm:.1f} nm")
print(f"Input temperature: {temperature:.0f} K")
print(f"Input applied field: {applied_field:.2f} T")
print(f"Input trap depth: {depth_eV:.1f} eV")
print(f"Input effective mass: {mass_ratio:.1f} electron masses")
print(f"Input on-site repulsion: {repulsion_eV:.1f} eV")
print(f"Input 29Si moment magnitude: {si_moment:.2f} nuclear magnetons")
print(f"Input 14N moment: {n_moment:.2f} nuclear magnetons")
print(f"Input contact density at Si: {si_contact_nm3:.0f} nm^-3")
print(f"Input contact density at each N: {n_contact_nm3:.0f} nm^-3")
print(f"Electron moment magnitude: {mu:.4e} J/T")
print(f"Mean spacing: {spacing_nm:.3f} nm")
print(f"Pair dipolar field scale: {pair_field*1e6:.2f} microtesla")
print(f"Pair field on axis: {2*pair_field*1e6:.2f} microtesla")
print(f"Random-sea width factor: {width_factor:.3f} (dimensionless)")
print(f"Random-sea half-width: {sea_width*1e6:.1f} microtesla")
print(f"Sampled median |B_z|: {sampled_median*1e6:.1f} microtesla")
print(f"Sampled median |B_z| at film centre: {film_median*1e6:.1f} microtesla")
print(f"29Si hyperfine field magnitude: {si_field*1e3:.2f} mT")
print(f"Single 14N field at projection 1: {n_field*1e3:.3f} mT")
print(f"Three-14N rms hyperfine field: {n_rms*1e3:.3f} mT")
print(f"Ratio 29Si field / pair field: {si_field/pair_field:.0f} (dimensionless)")
print(f"Ratio 14N rms / pair field: {n_rms/pair_field:.1f} (dimensionless)")
print(f"Ratio 29Si field / sea half-width: {si_field/sea_width:.0f} (dimensionless)")
print(f"Ratio 14N rms / sea half-width: {n_rms/sea_width:.1f} (dimensionless)")
print(f"Fraction with |B_z| above 14N rms: {100*tail_fraction:.1f} percent")
print(f"Sampled fraction above 14N rms: {100*sampled_tail:.1f} percent")
print(f"Density where sea half-width equals 14N rms: {equal_density_cm3:.2e} cm^-3")
print(f"Mean nearest-neighbour distance: {mean_nearest_nm:.3f} nm")
print(f"Dipolar scale at that distance: {dipole_scale(mean_nearest_nm)*1e6:.1f} microtesla")
print(f"Trap wavefunction decay rate: {kappa_nm:.3f} nm^-1")
print(f"Exchange field at mean spacing: {exchange_field(spacing_nm)*1e6:.2e} microtesla")
print(f"Exchange field at mean nearest distance: {exchange_field(mean_nearest_nm)*1e6:.3f} microtesla")
print(f"Exchange-dipole crossover distance: {crossover_nm:.3f} nm")
print(f"Traps with a neighbour inside crossover: {100*close_fraction:.1f} percent")
print(f"Thermal spin polarization: {100*polarization:.4f} percent")
print(f"Mean magnetization field scale: {mean_field*1e6:.4f} microtesla")
print("verified")
```

It prints:

```
Input trap density: 1.0e+19 cm^-3
Input film thickness: 6.0 nm
Input temperature: 300 K
Input applied field: 0.35 T
Input trap depth: 1.5 eV
Input effective mass: 0.5 electron masses
Input on-site repulsion: 1.0 eV
Input 29Si moment magnitude: 0.56 nuclear magnetons
Input 14N moment: 0.40 nuclear magnetons
Input contact density at Si: 7000 nm^-3
Input contact density at each N: 200 nm^-3
Electron moment magnitude: 9.2848e-24 J/T
Mean spacing: 4.642 nm
Pair dipolar field scale: 9.28 microtesla
Pair field on axis: 18.57 microtesla
Random-sea width factor: 5.065 (dimensionless)
Random-sea half-width: 47.0 microtesla
Sampled median |B_z|: 46.1 microtesla
Sampled median |B_z| at film centre: 40.8 microtesla
29Si hyperfine field magnitude: 16.59 mT
Single 14N field at projection 1: 0.339 mT
Three-14N rms hyperfine field: 0.479 mT
Ratio 29Si field / pair field: 1786 (dimensionless)
Ratio 14N rms / pair field: 51.6 (dimensionless)
Ratio 29Si field / sea half-width: 353 (dimensionless)
Ratio 14N rms / sea half-width: 10.2 (dimensionless)
Fraction with |B_z| above 14N rms: 6.2 percent
Sampled fraction above 14N rms: 6.0 percent
Density where sea half-width equals 14N rms: 1.02e+20 cm^-3
Mean nearest-neighbour distance: 2.571 nm
Dipolar scale at that distance: 54.6 microtesla
Trap wavefunction decay rate: 4.437 nm^-1
Exchange field at mean spacing: 9.49e-10 microtesla
Exchange field at mean nearest distance: 0.294 microtesla
Exchange-dipole crossover distance: 1.952 nm
Traps with a neighbour inside crossover: 26.8 percent
Thermal spin polarization: 0.0785 percent
Mean magnetization field scale: 0.0915 microtesla
verified
```
